# Why Silicon Oxidation Grows Extrinsic Faults and Shrinks Vacancy-Type Faults: a program that tests the result

```python
"""
Result under test: when oxidation makes S = C_I/C_I* > 1 in silicon, an
extrinsic Frank loop grows if S > exp(mu_loop/kT), while a vacancy-type Frank
loop shrinks. This threshold holds in pair equilibrium, S s = 1; with s above
1/S the extrinsic loop needs a somewhat larger S. C_I, C_V: interstitial and vacancy concentrations; * marks
equilibrium; s = C_V/C_V*; mu_loop: rise in fault plus line
energy per interstitial (or vacancy) added to the loop.
R: loop radius; b: Burgers vector length; rho: elastic core cutoff;
d_I, d_V: D C* times atomic volume (defect shares of self-diffusion).
Internal units: nm, eV, s. Material parameters are rough typical values.
"""
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, solve_bvp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import j1

EV = const.e
GPA = 1e9 * 1e-27 / EV             # eV/nm^3 per GPa
JM2 = 1e-18 / EV                   # eV/nm^2 per J/m^2
KB = const.k / EV
temp_c = 1100.0
temp = temp_c + 273.15
kT = KB * temp
a = 0.543
b = a / math.sqrt(3)
omega = a**3 / 8
area_atom = math.sqrt(3) * a**2 / 8
gamma = 0.060 * JM2
shear = 60.0 * GPA
nu = 0.22
rho = 0.10
r_capture = 0.50
d_I = 2.0e-15 * 1e14
d_V = 5.0e-16 * 1e14
S_ox = 4.0
R0 = 1000.0
hour = 3600.0


def mu_loop(R, G=shear):
    line = G * b**2 * (math.log(8 * R / rho) - 1) / (4 * math.pi * (1 - nu) * R)
    return area_atom * (gamma + line)


def speed(R, S, s, kind, rc=r_capture):
    e = math.exp(mu_loop(R) / kT)
    if kind == "extrinsic":
        net = d_I * (S - e) + d_V * (1 / e - s)
    else:
        net = d_V * (s - e) - d_I * (S - 1 / e)
    return 2 * math.pi * net / (b * math.log(8 * R / rc))


# --- Crystal stacks: coordination and atoms per fault area ---
def stack(letters):
    """Return atoms per lateral cell and whether all inner atoms are fourfold."""
    a1 = np.array([a / math.sqrt(2), 0.0])
    a2 = a / math.sqrt(2) * np.array([0.5, math.sqrt(3) / 2])
    bond = math.sqrt(3) * a / 4
    atoms = []
    for i, letter in enumerate(letters):
        xy = "ABC".index(letter) * (a1 + a2) / 3
        atoms += [np.r_[xy, i * b], np.r_[xy, i * b + bond]]
    atoms = np.array(atoms)
    shifts = [np.r_[i * a1 + j * a2, 0.0]
              for i in range(-2, 3) for j in range(-2, 3)]
    images = np.concatenate([atoms + shift for shift in shifts])
    good = True
    for atom in atoms[2:-2]:
        dist = np.linalg.norm(images - atom, axis=1)
        near = dist[(dist > 1e-8) & (dist < 1.2 * bond)]
        good &= len(near) == 4 and np.allclose(near, bond, rtol=1e-8)
    cell = abs(a1[0] * a2[1] - a1[1] * a2[0])
    return len(atoms), good, cell


n_perfect, ok_perfect, cell_area = stack("ABCABCABC")
n_extra, ok_extra, _ = stack("ABCBABCABC")
n_missing, ok_missing, _ = stack("ABCBCABC")
assert ok_perfect and ok_extra and ok_missing
assert not stack("ABCAABCABC")[1]
assert math.isclose(cell_area / (n_extra - n_perfect), area_atom, rel_tol=1e-10)
assert math.isclose(cell_area / (n_perfect - n_missing), omega / b, rel_tol=1e-10)

# --- Elastic half-space: normal and tangential surface stiffness ---
x, z = sp.symbols("x z", real=True)
k, G_s, n_s = sp.symbols("k G nu", positive=True)
P, T, Q = sp.symbols("P T Q")
decay = sp.exp(-k * z)
ux = (T + Q * k * z) * decay * sp.sin(k * x)
uz = (P + Q * k * z) * decay * sp.cos(k * x)
div = sp.diff(ux, x) + sp.diff(uz, z)
navier = [(1 - 2 * n_s) * (sp.diff(u, x, 2) + sp.diff(u, z, 2)) + sp.diff(div, q)
          for u, q in ((ux, x), (uz, z))]
tau = (G_s * (sp.diff(ux, z) + sp.diff(uz, x))).subs({z: 0, x: sp.pi / (2 * k)})
sigma = (2 * G_s * sp.diff(uz, z)
         + 2 * G_s * n_s / (1 - 2 * n_s) * div).subs({z: 0, x: 0})
bulk = navier[1].subs({z: 0, x: 0})
for surface, free, load in ((P - 1, tau, sigma), (T - 1, sigma, tau)):
    sol = sp.solve([bulk, surface, free], [P, T, Q], dict=True)[0]
    assert all(sp.simplify(eq.subs(sol)) == 0 for eq in navier)
    assert sp.simplify(-load.subs(sol) - G_s * k / (1 - n_s)) == 0
phi = sp.symbols("phi", real=True)
mean = sp.integrate(sp.sin(phi)**2 + sp.cos(phi)**2 / (1 - n_s),
                    (phi, 0, 2 * sp.pi)) / (2 * sp.pi)
assert sp.simplify(mean * (1 - n_s) - (2 - n_s) / 2) == 0


# --- Loop energy from the Fourier integral against the closed form ---
def elastic_closed(R):
    return shear * b**2 * R * (math.log(8 * R / rho) - 2) / (2 * (1 - nu))


def elastic_numeric(R):
    eps = rho / R
    grid = np.arange(0.0, 30 / eps, 0.05)
    integral = np.sum(j1(grid)**2 * np.exp(-eps * grid)) * 0.05
    return shear * b**2 * math.pi * R * integral / (2 * (1 - nu))


def loop_energy(R):
    return elastic_numeric(R) + math.pi * R**2 * gamma


for R in (6.0, 20.0, 100.0):
    assert math.isclose(elastic_numeric(R), elastic_closed(R), rel_tol=1e-3)
    lo, hi = 0.995 * R, 1.005 * R
    dN = math.pi * (hi**2 - lo**2) / area_atom
    slope = (loop_energy(hi) - loop_energy(lo)) / dN
    assert math.isclose(slope, mu_loop(R), rel_tol=2e-3)
    for S in (0.25, 1.0, 1.5, 4.0, 12.0):
        for kind, sign in (("extrinsic", 1), ("vacancy", -1)):
            dG = slope - sign * kT * math.log(S)
            assert speed(R, S, 1 / S, kind) * dG < 0

R_crit = brentq(lambda R: mu_loop(R) - kT * math.log(S_ox), 3, 100)


def nucleus_energy(R):
    return loop_energy(R) - math.pi * R**2 / area_atom * kT * math.log(S_ox)


peak = minimize_scalar(lambda R: -nucleus_energy(R), bounds=(4, 30),
                       method="bounded", options={"xatol": 1e-4})
assert math.isclose(peak.x, R_crit, rel_tol=5e-3)
barrier = nucleus_energy(R_crit)


# --- Core equilibrium from explicit sums over emitted defects ---
def mean_emitted(cost):
    sites = 200
    weights = [math.comb(sites, n) * math.exp(-n * cost / kT) for n in range(13)]
    return sum(n * w for n, w in enumerate(weights)) / sum(weights)


formation = kT * math.log(1e5)
mu0 = mu_loop(R0)
e0 = math.exp(mu0 / kT)
free_count = mean_emitted(formation)
assert math.isclose(mean_emitted(formation - mu0) / free_count, e0, rel_tol=1e-4)
assert math.isclose(mean_emitted(formation + mu0) / free_count, 1 / e0, rel_tol=1e-4)

# --- Ring capacitance from the potential on its tube surface ---
eps_ring = 1e-3
for angle in (0.0, math.pi / 2, math.pi):
    px, pz = 1 + eps_ring * math.cos(angle), eps_ring * math.sin(angle)
    potential = quad(lambda t: 1 / math.sqrt((px - 1)**2 + pz**2
                     + 4 * px * math.sin(t / 2)**2), 0, math.pi,
                     points=[1e-3, 1e-2, 1e-1], limit=200)[0] / math.pi
    assert math.isclose(potential, math.log(8 / eps_ring) / math.pi, rel_tol=2e-3)


# --- Recombination changes separate fluxes but not the net climb flux ---
def core_fluxes(recombination, S=4.0, s=0.6, width=3.0):
    def rhs(q, y):
        loss = recombination * np.exp(2 * q) * (y[0] * y[2] - 1)
        return np.vstack((y[1], loss / d_I, y[3], loss / d_V))

    def ends(left, right):
        return np.array([left[0] - e0, left[2] - 1 / e0, right[0] - S, right[2] - s])

    grid = np.linspace(0, width, 80)
    guess = np.vstack((e0 + (S - e0) * grid / width,
                       np.full_like(grid, (S - e0) / width),
                       1 / e0 + (s - 1 / e0) * grid / width,
                       np.full_like(grid, (s - 1 / e0) / width)))
    result = solve_bvp(rhs, ends, grid, guess, tol=1e-6, max_nodes=20000)
    assert result.success
    expected = (d_I * (S - e0) - d_V * (s - 1 / e0)) / width
    return d_I * result.y[1, 0], d_V * result.y[3, 0], expected


off_I, off_V, expected_net = core_fluxes(0.0)
on_I, on_V, _ = core_fluxes(0.001)
assert abs(on_I / off_I - 1) > 0.01
assert math.isclose(off_I - off_V, expected_net, rel_tol=1e-4)
assert math.isclose(on_I - on_V, expected_net, rel_tol=1e-4)

# --- Vacancy balance: surface supply against pair recombination ---
for ratio in (0.1, 1.0, 20.0):
    run = solve_ivp(lambda t, y: (1 - y) - ratio * (S_ox * y - 1), (0, 40), [1.0],
                    method="LSODA", rtol=1e-9, atol=1e-11)
    steady = run.y[0, -1]
    assert math.isclose(steady, (1 + ratio) / (1 + ratio * S_ox), rel_tol=1e-6)
    assert 1 / S_ox < steady < 1
    assert speed(R0, S_ox, steady, "extrinsic") > 0
    assert speed(R0, S_ox, steady, "vacancy") < 0

# --- Factorised climb laws and worst-case growth threshold ---
S_sym, e_sym, di, dv = sp.symbols("S e di dv", positive=True)
ext_sum = di * (S_sym - e_sym) + dv * (1 / e_sym - 1 / S_sym)
vac_sum = dv * (1 / S_sym - e_sym) - di * (S_sym - 1 / e_sym)
assert sp.simplify(ext_sum - (S_sym - e_sym) * (di + dv / (e_sym * S_sym))) == 0
assert sp.simplify(vac_sum + (S_sym - 1 / e_sym) * (di + dv * e_sym / S_sym)) == 0
S_worst = e0 + d_V / d_I * (1 - 1 / e0)
S_root = brentq(lambda S: speed(R0, S, 1.0, "extrinsic"), 1, 10)
assert math.isclose(S_root, S_worst, rel_tol=1e-9)

# --- Evolution of both loops, and controls ---
grow = solve_ivp(lambda t, y: [speed(y[0], S_ox, 1 / S_ox, "extrinsic")],
                 (0, hour), [R0], rtol=1e-9, atol=1e-6)
R_final = grow.y[0, -1]
check_time = quad(lambda R: 1 / speed(R, S_ox, 1 / S_ox, "extrinsic"),
                  R0, R_final)[0]
assert math.isclose(check_time, hour, rel_tol=1e-6)


def nearly_gone(t, y):
    return y[0] - 10.0


nearly_gone.terminal = True
shrink = solve_ivp(lambda t, y: [speed(y[0], S_ox, 1 / S_ox, "vacancy")],
                   (0, hour), [R0], events=nearly_gone, rtol=1e-8, atol=1e-6)
assert len(shrink.t_events[0]) == 1
vanish_time = shrink.t_events[0][0]
check_vanish = quad(lambda R: -1 / speed(R, S_ox, 1 / S_ox, "vacancy"), 10, R0)[0]
assert math.isclose(check_vanish, vanish_time, rel_tol=1e-5)
cases = {}
for name, S in (("oxidation", S_ox), ("inert", 1.0), ("vacancy injection", 1 / S_ox)):
    cases[name] = [speed(R0, S, 1 / S, kind) for kind in ("extrinsic", "vacancy")]
assert cases["oxidation"][0] > 0 > cases["oxidation"][1]
assert max(cases["inert"]) < 0
assert cases["vacancy injection"][0] < 0 < cases["vacancy injection"][1]

# --- Sizes of neglected effects ---
fall_time = 0.5 * hour


def S_falling(t):
    return 1 + (S_ox - 1) / math.sqrt(1 + t / fall_time)


falling = solve_ivp(lambda t, y: [speed(y[0], S_falling(t), 1 / S_falling(t),
                    "extrinsic")], (0, hour), [R0], rtol=1e-8, atol=1e-6)
soft, stiff = 51.0, 80.0
S_soft, S_stiff = [math.exp(mu_loop(R0, G * GPA) / kT) for G in (soft, stiff)]
film_stress = 0.10
stress_work = film_stress * GPA * omega
wide_core = 5.0
core_gain = (speed(R0, S_ox, 1 / S_ox, "extrinsic", wide_core)
             / cases["oxidation"][0] - 1)
depth = 10000.0
capacitance = math.pi * R_final / math.log(8 * R_final / r_capture)
surface_gain = 1 / (1 - capacitance / (2 * depth)) - 1
shear_part = (a**2 / 6) / b**2 * (2 - nu) / 2
R_unfault = brentq(lambda R: math.pi * R**2 * gamma
                   - shear_part * elastic_closed(R), 5, 1000)
D_int = 1e-6
transient = R_final**2 / (D_int * 1e14)
gap = 0.6
carriers = (2 * (2 * math.pi * const.m_e * const.k * temp / const.h**2)**1.5
            * math.exp(-gap / (2 * kT)) * 1e-6)
rho_si, rho_ox, mass_si, mass_ox = 2.33, 2.20, 28.09, 60.08
volume_ratio = (mass_ox / rho_ox) / (mass_si / rho_si)
oxide, fault_density = 100.0, 1e4
atoms_fault = math.pi * R_final**2 / area_atom
oxidised = oxide / volume_ratio / omega * 1e14
share = fault_density * atoms_fault / oxidised

print(f"Temperature: {temp_c:.0f} C; kT = {kT:.4f} eV")
print(f"Lattice parameter: {a:.3f} nm; Burgers length: {b:.4f} nm")
print(f"Atomic volume: {omega:.5f} nm^3; fault area per atom: {area_atom:.5f} nm^2")
print(f"Fault energy: {gamma/JM2*1000:.0f} mJ/m^2")
print(f"Shear modulus: {shear/GPA:.0f} GPa; Poisson ratio: {nu:.2f}")
print(f"Elastic cutoff: {rho:.2f} nm; capture radius: {r_capture:.2f} nm")
print(f"d_I = {d_I*1e-14:.1e} cm^2/s; d_V = {d_V*1e-14:.1e} cm^2/s")
print(f"Assumed S = {S_ox:.1f}; pair-equilibrium s = {1/S_ox:.2f}")
print(f"Initial loop radius: {R0/1000:.2f} um; time: {hour/3600:.1f} h")
print(f"Oxide/silicon volume ratio per Si atom: {volume_ratio:.2f}")
print(f"Chemical gain kT ln S: {kT*math.log(S_ox):.4f} eV/atom")
print(f"Fault cost: {area_atom*gamma:.4f} eV/atom")
print(f"Line cost at initial radius: {mu0-area_atom*gamma:.4f} eV/atom")
print(f"Total loop cost: {mu0:.4f} eV/atom")
print(f"Extrinsic dG/dN: {mu0-kT*math.log(S_ox):+.4f} eV/atom")
print(f"Vacancy-type dG/dN: {mu0+kT*math.log(S_ox):+.4f} eV/atom")
print(f"Growth threshold S, pair equilibrium: {e0:.3f}")
print(f"Growth threshold S, worst case s=1: {S_worst:.3f}")
for tc in (900, 1200):
    print(f"Pair-equilibrium threshold S at {tc} C: {math.exp(mu0/(KB*(tc+273.15))):.3f}")
print(f"Critical radius: {R_crit:.2f} nm")
print(f"Nucleation barrier: {barrier:.0f} eV = {barrier/kT:.0f} kT")
for name, values in cases.items():
    print(f"Speed, {name}, extrinsic: {values[0]:+.3f} nm/s")
    print(f"Speed, {name}, vacancy-type: {values[1]:+.3f} nm/s")
print(f"Extrinsic radius after 1 h: {R_final/1000:.2f} um")
print(f"Vacancy loop time to 10 nm radius: {vanish_time/60:.1f} min")
print(f"Falling-S model: decay time {fall_time/3600:.1f} h, final S {S_falling(hour):.2f}")
print(f"Extrinsic radius with falling S: {falling.y[0,-1]/1000:.2f} um")
print(f"Pair-equilibrium threshold S for G={soft:.0f} and {stiff:.0f} GPa: {S_soft:.3f}, {S_stiff:.3f}")
print(f"Work of {film_stress*1000:.0f} MPa stress: {stress_work:.4f} eV/atom")
print(f"Speed gain for capture radius {wide_core:.0f} nm: {core_gain*100:.0f} %")
print(f"Surface gain at depth {depth/1000:.0f} um, final radius: {surface_gain*100:.1f} %")
print(f"Radius above which unfaulting lowers energy: {R_unfault:.1f} nm")
print(f"Diffusion transient for D_I={D_int:.0e} cm^2/s: {transient:.2f} s")
print(f"Intrinsic carriers, rough gap {gap:.1f} eV: {carriers:.1e} cm^-3")
print(f"Atoms in final extrinsic fault: {atoms_fault:.2e}")
print(f"Oxide thickness: {oxide:.0f} nm; fault density: {fault_density:.0e} cm^-2")
print(f"Share of oxidised Si held in faults: {share:.1e}")
print("verified")
```

Printed output:

```
Temperature: 1100 C; kT = 0.1183 eV
Lattice parameter: 0.543 nm; Burgers length: 0.3135 nm
Atomic volume: 0.02001 nm^3; fault area per atom: 0.06384 nm^2
Fault energy: 60 mJ/m^2
Shear modulus: 60 GPa; Poisson ratio: 0.22
Elastic cutoff: 0.10 nm; capture radius: 0.50 nm
d_I = 2.0e-15 cm^2/s; d_V = 5.0e-16 cm^2/s
Assumed S = 4.0; pair-equilibrium s = 0.25
Initial loop radius: 1.00 um; time: 1.0 h
Oxide/silicon volume ratio per Si atom: 2.27
Chemical gain kT ln S: 0.1640 eV/atom
Fault cost: 0.0239 eV/atom
Line cost at initial radius: 0.0025 eV/atom
Total loop cost: 0.0264 eV/atom
Extrinsic dG/dN: -0.1377 eV/atom
Vacancy-type dG/dN: +0.1904 eV/atom
Growth threshold S, pair equilibrium: 1.250
Growth threshold S, worst case s=1: 1.300
Pair-equilibrium threshold S at 900 C: 1.298
Pair-equilibrium threshold S at 1200 C: 1.231
Critical radius: 9.67 nm
Nucleation barrier: 416 eV = 3518 kT
Speed, oxidation, extrinsic: +1.196 nm/s
Speed, oxidation, vacancy-type: -1.428 nm/s
Speed, inert, extrinsic: -0.124 nm/s
Speed, inert, vacancy-type: -0.109 nm/s
Speed, vacancy injection, extrinsic: -0.745 nm/s
Speed, vacancy injection, vacancy-type: +0.513 nm/s
Extrinsic radius after 1 h: 4.92 um
Vacancy loop time to 10 nm radius: 10.3 min
Falling-S model: decay time 0.5 h, final S 2.73
Extrinsic radius with falling S: 3.86 um
Pair-equilibrium threshold S for G=51 and 80 GPa: 1.246, 1.258
Work of 100 MPa stress: 0.0125 eV/atom
Speed gain for capture radius 5 nm: 31 %
Surface gain at depth 10 um, final radius: 7.4 %
Radius above which unfaulting lowers energy: 57.4 nm
Diffusion transient for D_I=1e-06 cm^2/s: 0.24 s
Intrinsic carriers, rough gap 0.6 eV: 1.9e+19 cm^-3
Atoms in final extrinsic fault: 1.19e+09
Oxide thickness: 100 nm; fault density: 1e+04 cm^-2
Share of oxidised Si held in faults: 5.4e-05
verified
```
